# Hafnium-to-oxygen backscattering ratio of a thin HfO2 film with target recoil: verification in Python

```python
"""Hf/O backscattering peak-area ratio of a thin HfO2 film.

Result under test: ratio = (N_Hf/N_O) (Z_Hf/Z_O)^2 F(x_Hf)/F(x_O), where
  x = projectile mass / target mass, theta = laboratory scattering angle,
  q = sqrt(1 - x^2 sin^2 theta),
  F = 4 (q + cos theta)^2 / (q sin^4 theta),
  laboratory cross-section = (Z1 Z2 e^2 / 4E)^2 F.
For x -> 0 the ratio is 40.5.  Also tested: the kinematic factor K and the
screening law sigma/sigma_Rutherford = 1/(1 + V0/E_cm) for backscattering,
V0 being the energy shift caused by the target electrons at the nucleus.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq
from pyscf import gto, scf


def recoil_shape(x, theta):
    q = np.sqrt(1 - (x * np.sin(theta))**2)
    return 4 * (q + np.cos(theta))**2 / (q * np.sin(theta)**4)


def kinematic_factor(x, theta):
    q = np.sqrt(1 - (x * np.sin(theta))**2)
    return ((x * np.cos(theta) + q) / (1 + x))**2


# Inputs
Z_he, Z_o, Z_hf, Z_si = 2, 8, 72, 14
m_he = const.physical_constants["alpha particle mass in u"][0]
m_o, m_hf, m_si = 15.999, 178.49, 28.085
x_o, x_hf, x_si = m_he / m_o, m_he / m_hf, m_he / m_si
theta = np.radians(170.0)
energy = 1.5                                   # MeV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2 in MeV fm
hartree_kev = const.physical_constants["Hartree energy in eV"][0] / 1e3


# Two free particles, Newton's equations; unit mass, speed and coupling
def trajectory(b, x):
    start = 1e5

    def rhs(t, y):
        dx, dy = y[0] - y[2], y[1] - y[3]
        r3 = (dx * dx + dy * dy)**1.5
        fx, fy = dx / r3, dy / r3
        return [y[4], y[5], y[6], y[7], fx, fy, -x * fx, -x * fy]

    sol = solve_ivp(rhs, (0, 3 * start), [-start, b, 0, 0, 1, 0, 0, 0],
                    method="DOP853", rtol=1e-11, atol=1e-11)
    assert sol.success
    vx, vy = sol.y[4, -1], sol.y[5, -1]
    return np.arctan2(vy, vx), vx**2 + vy**2


orbit_results = []
for x, b in ((x_o, 0.082), (x_hf, 0.089), (x_o, 0.6)):
    step = 0.02 * b
    angle, energy_fraction = trajectory(b, x)
    slope = (trajectory(b + step, x)[0] - trajectory(b - step, x)[0])
    slope /= 2 * step
    sigma = b / (np.sin(angle) * abs(slope))
    shape = 4 * sigma                          # (coupling/4E)^2 = 1/4 here
    assert abs(shape / recoil_shape(x, angle) - 1) < 2e-3
    assert abs(energy_fraction / kinematic_factor(x, angle) - 1) < 5e-4
    orbit_results.append((np.degrees(angle), shape,
                          recoil_shape(x, angle)))

# Limits: leading recoil term -2 x^2 at any angle, and exact backscattering
for degrees in (60, 110, 170):
    t = np.radians(degrees)
    term = (recoil_shape(0.01, t) - np.sin(t / 2)**-4) / 0.01**2
    assert abs(term + 2) < 2e-3
assert abs(recoil_shape(x_o, np.radians(179.9)) - (1 - x_o**2)**2) < 1e-4

# Ratios
ratio_fixed = 0.5 * (Z_hf / Z_o)**2
assert ratio_fixed == 40.5


def ratio_at(angle):
    return ratio_fixed * recoil_shape(x_hf, angle) / recoil_shape(x_o, angle)


ratio = ratio_at(theta)
fixed_shape = np.sin(theta / 2)**-4
ratio_leading = (ratio_fixed * (fixed_shape - 2 * x_hf**2)
                 / (fixed_shape - 2 * x_o**2))
assert ratio > ratio_fixed and abs(ratio_leading / ratio - 1) < 0.01


def cross_section(z, x, e_mev):                # barn/sr; 1 barn = 100 fm^2
    return ((Z_he * z * coulomb / (4 * e_mev))**2
            * recoil_shape(x, theta) / 100)


# Thomas-Fermi atom: variable t = sqrt(r/a), unknowns phi and dphi/d(r/a)
def thomas_fermi(t_max):
    t = np.linspace(0, t_max, 400)
    guess = np.array([(1 + 0.53 * t**2)**-3, -1.59 * (1 + 0.53 * t**2)**-4])
    sol = solve_bvp(
        lambda s, y: np.array([2 * s * y[1],
                               2 * np.maximum(y[0], 0)**1.5]),
        lambda left, right: np.array([left[0] - 1, right[0]]),
        t, guess, tol=1e-8, max_nodes=50000)
    assert sol.success
    return sol.sol


tf = thomas_fermi(10.0)
tf_slope = -tf(0.0)[1]
assert abs(tf_slope + thomas_fermi(7.0)(0.0)[1]) < 1e-5


def tf_length(z):                              # Bohr
    return (9 * np.pi**2 / 128)**(1 / 3) * z**(-1 / 3)


def screening_shift(z):                        # keV
    return Z_he * z * tf_slope / tf_length(z) * hartree_kev


def phi_tf(r_over_a):
    t = np.sqrt(r_over_a)
    return np.where(t < 10, tf(np.minimum(t, 10.0))[0], 0.0)


# Deflection in the screened potential; unit of length = Z1 Z2 e^2 / E_cm
nodes, weights = np.polynomial.legendre.leggauss(400)
nodes, weights = (nodes + 1) / 2, weights / 2


def deflection(b, a, phi):
    def radial(u):
        return 1 - u * phi(1 / (a * u)) - (b * u)**2
    u_max = brentq(lambda u: float(radial(u)), 0.5, 1.5, xtol=1e-15)
    u = u_max * (1 - nodes**2)
    integral = np.sum(weights * 2 * u_max * nodes / np.sqrt(radial(u)))
    return np.pi - 2 * b * integral


def yield_over_rutherford(a, phi, b=0.043, step=0.002):
    angle = deflection(b, a, phi)
    slope = (deflection(b + step, a, phi)
             - deflection(b - step, a, phi)) / (2 * step)
    sigma = b / (np.sin(angle) * abs(slope))
    return sigma * 16 * np.sin(angle / 2)**4


e_cm_o, e_cm_hf = 1e3 * energy / (1 + x_o), 1e3 * energy / (1 + x_hf)  # keV
v0_o, v0_hf = screening_shift(Z_o), screening_shift(Z_hf)
screen_o, screen_hf = 1 / (1 + v0_o / e_cm_o), 1 / (1 + v0_hf / e_cm_hf)
a_reduced = tf_length(Z_hf) / (Z_he * Z_hf / (e_cm_hf / hartree_kev))
plain = yield_over_rutherford(a_reduced, lambda s: 1.0 + 0 * s)
assert abs(plain - 1) < 2e-4
screen_orbit = yield_over_rutherford(a_reduced, phi_tf)
assert abs((1 - screen_orbit) / (1 - screen_hf) - 1) < 0.05
ratio_screened = ratio * screen_hf / screen_o

# Hartree-Fock oxygen atom: electron potential at the nucleus
atom = gto.M(atom="O 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.UHF(atom)
mf.kernel()
assert mf.converged
density = np.sum(mf.make_rdm1(), axis=0)
with atom.with_rinv_origin((0.0, 0.0, 0.0)):
    inverse_r = atom.intor("int1e_rinv")
v0_o_hf = Z_he * np.einsum("ij,ji", density, inverse_r) * hartree_kev
tf_excess = v0_o / v0_o_hf
assert 1.0 < tf_excess < 1.5
ratio_weaker = (ratio / (1 + v0_hf / tf_excess / e_cm_hf)
                * (1 + v0_o_hf / e_cm_o))

# Film, counts and neglected effects; rough typical inputs
thickness, rho_film = 3.0, 9.7                 # nm, g/cm3
n_hf = rho_film * const.N_A / (m_hf + 2 * m_o) * thickness * 1e-7
n_o = 2 * n_hf                                 # atoms/cm2
charge, solid_angle = 50.0, 3.0                # uC, msr
ions = charge * 1e-6 / const.e
exposure = ions * solid_angle * 1e-3 * 1e-24   # multiplies barn/sr * cm^-2
sigma_o = cross_section(Z_o, x_o, energy)
sigma_hf = cross_section(Z_hf, x_hf, energy)
counts_o, counts_hf = exposure * n_o * sigma_o, exposure * n_hf * sigma_hf
stop_film, stop_si = 0.6, 0.27                 # keV/nm
film_loss = stop_film * thickness
closest = Z_he * Z_o * coulomb / (e_cm_o / 1e3)
nuclear_size = 1.3 * (4**(1 / 3) + 16**(1 / 3))
assert closest > 2 * nuclear_size

layer, rho_sio2 = 0.5, 2.2                     # nm, g/cm3
extra_o = 2 * rho_sio2 * const.N_A / (m_si + 2 * m_o) * layer * 1e-7
ratio_layer = ratio * n_o / (n_o + extra_o)

# Silicon counts that arrive at the energy of the oxygen peak
k_o, k_si, k_hf = (kinematic_factor(x, theta) for x in (x_o, x_si, x_hf))
window, rho_si, aligned = 30.0, 2.33, 0.04     # keV, g/cm3, yield fraction
loss_rate = stop_si * (k_si + 1 / abs(np.cos(theta)))
depth = (k_si - k_o) * 1e3 * energy / loss_rate
e_at_depth = energy - stop_si * depth / 1e3
n_si = rho_si * const.N_A / m_si * window / loss_rate * 1e-7
background = exposure * n_si * cross_section(Z_si, x_si, e_at_depth)
error_random = np.sqrt(counts_o + background) / counts_o
error_aligned = np.sqrt(counts_o + aligned * background) / counts_o


def show(label, value, fmt, unit=""):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("He mass", m_he, ".4f", "u")
show("O mass", m_o, ".3f", "u")
show("Hf mass", m_hf, ".2f", "u")
show("Mass ratio x, O", x_o, ".5f")
show("Mass ratio x, Hf", x_hf, ".5f")
show("Ratio, fixed nuclei", ratio_fixed, ".1f")
show("F for infinite target mass, 170 deg", fixed_shape, ".5f")
show("F for O, 170 deg", recoil_shape(x_o, theta), ".5f")
show("F for Hf, 170 deg", recoil_shape(x_hf, theta), ".5f")
for name, res in zip(("O", "Hf", "O, wider b"), orbit_results):
    print(f"Orbit test {name}: angle {res[0]:.2f} deg, "
          f"F orbit {res[1]:.5f}, F formula {res[2]:.5f}")
show("Ratio with recoil, 170 deg", ratio, ".2f")
show("Recoil change of ratio", 100 * (ratio / ratio_fixed - 1), ".2f", "%")
show("Ratio from leading recoil term", ratio_leading, ".2f")
show("Ratio with recoil, 165 deg", ratio_at(np.radians(165)), ".2f")
show("Ratio with recoil, 175 deg", ratio_at(np.radians(175)), ".2f")
show("Apparent O/Hf if recoil ignored", 81 / ratio, ".3f")
show("Beam energy", energy, ".1f", "MeV")
show("e^2/(4 pi eps0)", coulomb, ".4f", "MeV fm")
show("Cross-section O", sigma_o, ".4f", "barn/sr")
show("Cross-section Hf", sigma_hf, ".3f", "barn/sr")
print(f"K for O, Si, Hf: {k_o:.4f}, {k_si:.4f}, {k_hf:.4f}")
print(f"Energies O, Si edge, Hf: {1e3*energy*k_o:.0f}, "
      f"{1e3*energy*k_si:.0f}, {1e3*energy*k_hf:.0f} keV")
show("Thomas-Fermi initial slope (magnitude)", tf_slope, ".4f")
print(f"Centre-of-mass energy O, Hf: {e_cm_o:.1f}, {e_cm_hf:.1f} keV")
print(f"Screening shift V0 O, Hf: {v0_o:.2f}, {v0_hf:.2f} keV")
print(f"Screening factor O, Hf: {screen_o:.4f}, {screen_hf:.4f}")
show("Screening factor Hf from orbits", screen_orbit, ".4f")
show("Ratio with recoil and screening", ratio_screened, ".2f")
show("V0 of O, Hartree-Fock cc-pVTZ", v0_o_hf, ".2f", "keV")
show("Thomas-Fermi V0 / Hartree-Fock V0, O", tf_excess, ".2f")
show("Ratio if Hf V0 is too large by same factor", ratio_weaker, ".2f")
print(f"Film: {thickness:.1f} nm, {rho_film:.1f} g/cm3")
print(f"Areal density Hf, O: {n_hf:.3e}, {n_o:.3e} atoms/cm2")
print(f"Charge {charge:.0f} uC, solid angle {solid_angle:.1f} msr")
print(f"Counts O, Hf (no screening): {counts_o:.0f}, {counts_hf:.0f}")
print(f"Film stopping {stop_film:.2f} keV/nm, loss {film_loss:.1f} keV")
show("Common yield rise at film back from slowing",
     100 * ((1 - film_loss / (1e3 * energy))**-2 - 1), ".2f", "%")
show("Closest approach He-O", closest, ".1f", "fm")
show("Rough sum of nuclear radii He+O", nuclear_size, ".1f", "fm")
print(f"SiO2 interlayer: {layer:.1f} nm, {rho_sio2:.1f} g/cm3")
show("Interlayer O relative to film O", 100 * extra_o / n_o, ".1f", "%")
show("Ratio with recoil and interlayer O", ratio_layer, ".2f")
print(f"Si: {rho_si:.2f} g/cm3, stopping {stop_si:.2f} keV/nm")
print(f"O window {window:.0f} keV, Si depth behind it {depth:.0f} nm")
show("Si background under O, random", background, ".0f", "counts")
show("Channelled yield fraction", aligned, ".2f")
show("Si background, channelled", aligned * background, ".0f", "counts")
show("O counting error, random", 100 * error_random, ".1f", "%")
show("O counting error, channelled", 100 * error_aligned, ".1f", "%")
print("no test failed")
```

Running it gives:

```
He mass: 4.0015 u
O mass: 15.999 u
Hf mass: 178.49 u
Mass ratio x, O: 0.25011
Mass ratio x, Hf: 0.02242
Ratio, fixed nuclei: 40.5
F for infinite target mass, 170 deg: 1.01537
F for O, 170 deg: 0.89400
F for Hf, 170 deg: 1.01436
Orbit test O: angle 170.01 deg, F orbit 0.89396, F formula 0.89398
Orbit test Hf: angle 169.82 deg, F orbit 1.01490, F formula 1.01492
Orbit test O, wider b: angle 115.70 deg, F orbit 1.82023, F formula 1.82030
Ratio with recoil, 170 deg: 45.95
Recoil change of ratio: 13.46 %
Ratio from leading recoil term: 46.15
Ratio with recoil, 165 deg: 45.85
Ratio with recoil, 175 deg: 46.02
Apparent O/Hf if recoil ignored: 1.763
Beam energy: 1.5 MeV
e^2/(4 pi eps0): 1.4400 MeV fm
Cross-section O: 0.1318 barn/sr
Cross-section Hf: 12.115 barn/sr
K for O, Si, Hf: 0.3626, 0.5658, 0.9148
Energies O, Si edge, Hf: 544, 849, 1372 keV
Thomas-Fermi initial slope (magnitude): 1.5881
Centre-of-mass energy O, Hf: 1199.9, 1467.1 keV
Screening shift V0 O, Hf: 1.56, 29.24 keV
Screening factor O, Hf: 0.9987, 0.9805
Screening factor Hf from orbits: 0.9806
Ratio with recoil and screening: 45.11
V0 of O, Hartree-Fock cc-pVTZ: 1.21 keV
Thomas-Fermi V0 / Hartree-Fock V0, O: 1.29
Ratio if Hf V0 is too large by same factor: 45.30
Film: 3.0 nm, 9.7 g/cm3
Areal density Hf, O: 8.326e+15, 1.665e+16 atoms/cm2
Charge 50 uC, solid angle 3.0 msr
Counts O, Hf (no screening): 2055, 94431
Film stopping 0.60 keV/nm, loss 1.8 keV
Common yield rise at film back from slowing: 0.24 %
Closest approach He-O: 19.2 fm
Rough sum of nuclear radii He+O: 5.3 fm
SiO2 interlayer: 0.5 nm, 2.2 g/cm3
Interlayer O relative to film O: 13.2 %
Ratio with recoil and interlayer O: 40.58
Si: 2.33 g/cm3, stopping 0.27 keV/nm
O window 30 keV, Si depth behind it 714 nm
Si background under O, random: 190573 counts
Channelled yield fraction: 0.04
Si background, channelled: 7623 counts
O counting error, random: 21.4 %
O counting error, channelled: 4.8 %
no test failed
```
